**In-plane subband mass as a probability-weighted average of inverse masses**

For a layered well with BenDaniel–Duke kinetic energy, the zone-centre inverse mass of a subband is Σ P_i/m_p,i. Here P_i is the probability in layer i at k = 0 and m_p,i is that layer's in-plane mass. The program finds energies by Airy-function matching and asserts that their numerical k-curvature equals this average, for two subbands and for a case with unequal masses along z and in the plane. It also asserts the velocity-mass relation at the Fermi wave vector, and the second-order coefficient against a sum over states from a separate grid diagonalization. Further assertions cover two cases where the simple average fails, a tilted mass tensor and an energy-dependent mass. Another covers a different operator ordering, (1/m)p², where the average fails with ψ² as the weight but holds with the conserved density mψ². For a 7 nm InGaAs-like channel the output gives masses of 0.0436 and 0.0459 m0, against 0.043 m0 in the bulk channel. A two-band estimate of nonparabolicity raises the first to 0.0518 m0, the largest of the neglected effects that the program sizes.

## Numerical check

```python
# Result under test: for a layered well with BenDaniel-Duke kinetic energy,
#   H = -C d/dz (1/mz) d/dz + V(z) + C k^2/mp(z),   C = hbar^2/(2 m0),
# the zone-centre in-plane inverse mass (1/2C) d2E/dk2 of a subband equals
# sum_i P_i/mp_i, with P_i the probability in layer i at k = 0.
# mz, mp: masses along z and in the plane (units of m0); s = k^2 (nm^-2).
# Layers are ordered oxide (z<0), channel (0<z<L), back barrier (z>L).
# Energies in eV, lengths in nm, fields inside the code in V/nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
MV_CM = 0.1  # one MV/cm in V/nm
masses = (0.30, 0.043, 0.075)
device = dict(mz=masses, mp=masses, Vo=2.2, Vb=0.5, F=0.2 * MV_CM, L=7.0)
gaps = (6.5, 0.74, 1.45)      # band gaps, used only for nonparabolicity
density = 0.03               # nm^-2
temperature = 300.0
eps_channel, eps_oxide = 13.9, 9.0
oxide_thickness, barrier_thickness = 5.0, 15.0


def matching(E, s, d, flux=True):
    """Airy solution obeying the oxide-side condition; mismatch at z = L.
    flux=True: psi'/mz continuous. flux=False: psi' continuous."""
    mz, mp, F, L = d['mz'], d['mp'], d['F'], d['L']
    a = (mz[1] * F / C)**(1 / 3)
    turning = (E - C * s / mp[1]) / F
    ko = np.sqrt(mz[0] * (d['Vo'] + C * s / mp[0] - E) / C)
    kb = np.sqrt(mz[2] * (d['Vb'] + F * L + C * s / mp[2] - E) / C)
    go = ko * (mz[1] / mz[0] if flux else 1.0)
    gb = kb * (mz[1] / mz[2] if flux else 1.0)
    ai, aip, bi, bip = airy(-a * turning)
    ca, cb = a * bip - go * bi, -(a * aip - go * ai)

    def psi(z):
        v = airy(a * (z - turning))
        return ca * v[0] + cb * v[2]

    v = airy(a * (L - turning))
    mismatch = a * (ca * v[1] + cb * v[3]) + gb * (ca * v[0] + cb * v[2])
    return mismatch, psi, ko, kb


def levels(s, d, flux=True):
    low = C * s / d['mp'][1] + 1e-9
    top = min(d['Vo'] + C * s / d['mp'][0],
              d['Vb'] + d['F'] * d['L'] + C * s / d['mp'][2]) - 1e-9
    grid = np.linspace(low, top, 400)
    f = matching(grid, s, d, flux)[0]
    return [brentq(lambda E: matching(E, s, d, flux)[0], grid[i], grid[i + 1],
                   xtol=1e-15, rtol=1e-15)
            for i in range(399) if f[i] * f[i + 1] < 0]


def probabilities(s, d, n=0, flux=True):
    E = levels(s, d, flux)[n]
    _, psi, ko, kb = matching(E, s, d, flux)
    p = np.array([psi(0.0)**2 / (2 * ko),
                  quad(lambda z: psi(z)**2, 0, d['L'], epsabs=0,
                       epsrel=1e-11)[0],
                  psi(d['L'])**2 / (2 * kb)])
    return p / p.sum()


def average_inverse(s, d, n=0):
    return float(np.sum(probabilities(s, d, n) / np.array(d['mp'])))


def k_derivatives(k, d, n=0, flux=True, h=0.02):
    """First and second k-derivatives of the subband energy."""
    e = [levels((k + j * h)**2, d, flux)[n] for j in (-2, -1, 0, 1, 2)]
    first = (e[0] - 8 * e[1] + 8 * e[3] - e[4]) / (12 * h)
    second = (-e[0] + 16 * e[1] - 30 * e[2] + 16 * e[3] - e[4]) / (12 * h * h)
    return first, second


# The main statement, for both bound subbands of the device
E0 = levels(0.0, device)
assert len(E0) == 2
curv_inv = [k_derivatives(0.0, device, n)[1] / (2 * C) for n in (0, 1)]
avg_inv = [average_inverse(0.0, device, n) for n in (0, 1)]
for c, a in zip(curv_inv, avg_inv):
    assert abs(c / a - 1) < 1e-6

# Unequal masses along z and in the plane: the in-plane ones are averaged
aniso = dict(device, mz=(0.5, 0.1, 0.05), mp=(0.3, 0.2, 0.08))
aniso_curv = k_derivatives(0.0, aniso)[1] / (2 * C)
assert abs(aniso_curv / average_inverse(0.0, aniso) - 1) < 1e-6

# Finite k: the average gives the velocity mass, not the curvature mass
kF = np.sqrt(2 * np.pi * density)
slope, curvature = k_derivatives(kF, device)
velocity_inv, curvature_inv = slope / (2 * C * kF), curvature / (2 * C)
assert abs(velocity_inv / average_inverse(kF**2, device) - 1) < 1e-6
assert abs(curvature_inv / velocity_inv - 1) > 1e-3

# Other operator ordering, (1/m) p^2, with psi' continuous. With psi^2 as
# the weight, the mass is <m>, and not 1/<1/m>. This is the same as 1/<1/m>
# taken with the conserved density m psi^2. The two psi^2 averages separate
# by more when the wave penetrates the barriers, so a narrow channel is
# tested beside the device.
ordering = []
for length, separation in ((device['L'], 1e-3), (3.0, 1e-2)):
    trial = dict(device, L=length)
    p = probabilities(0.0, trial, flux=False)
    found = 2 * C / k_derivatives(0.0, trial, flux=False, h=0.01)[1]
    mean_m = np.sum(p * np.array(masses))
    harmonic_m = 1 / np.sum(p / np.array(masses))
    assert abs(found / mean_m - 1) < 1e-6
    assert abs(found / harmonic_m - 1) > separation
    ordering.append((length, found, mean_m, harmonic_m))

# Finite-volume grid: cell faces coincide with the interfaces
h = 0.0125
counts = [round(t / h) for t in
          (oxide_thickness, device['L'], barrier_thickness)]
z = -oxide_thickness + h * (np.arange(sum(counts)) + 0.5)
m_grid, gap_grid = np.repeat(masses, counts), np.repeat(gaps, counts)
V_grid = np.where(z < 0, device['Vo'],
                  np.where(z < device['L'], device['F'] * z,
                           device['Vb'] + device['F'] * device['L']))


def tridiagonal(m, V, s):
    face = 2 / (m[1:] + m[:-1])
    outer = np.concatenate(([1 / m[0]], face, [1 / m[-1]]))
    return C * (outer[1:] + outer[:-1]) / h**2 + V + C * s / m, -C * face / h**2


def grid_state(m, V, s, n=0):
    e, v = eigh_tridiagonal(*tridiagonal(m, V, s), select='i',
                            select_range=(n, n))
    return e[0], v[:, 0]


all_E, all_psi = eigh_tridiagonal(*tridiagonal(m_grid, V_grid, 0.0))
assert np.max(np.abs(all_E[:2] - np.array(E0))) < 1e-4  # grid error ~ h^2

# Second-order coefficient: sum over states against the matching energies
W = all_psi.T @ (C / m_grid * all_psi[:, 0])
second_sum = 2 * np.sum(W[1:]**2 / (all_E[0] - all_E[1:]))
ds = 0.01
second_num = (levels(ds, device)[0] - 2 * E0[0]
              + levels(-ds, device)[0]) / ds**2
assert second_num < 0 and abs(second_sum / second_num - 1) < 0.01

# Uniform tilted mass tensor in a hard-wall well with a field
wzz, wxz, wxx, cells, width = 5.0, 2.0, 4.0, 300, 10.0
step = width / (cells + 1)


def tilted(k):
    hop = -C * wzz / step**2 - 1j * C * wxz * k / step
    diag = (2 * C * wzz / step**2 + C * wxx * k * k
            + 0.02 * step * np.arange(1, cells + 1))
    H = (np.diag(diag).astype(complex)
         + np.diag(np.full(cells - 1, hop), 1)
         + np.diag(np.full(cells - 1, np.conj(hop)), -1))
    return np.linalg.eigvalsh(H)[0]


tilted_inv = (tilted(0.1) - tilted(0.0)) / (C * 0.01)
assert abs(tilted_inv / (wxx - wxz**2 / wzz) - 1) < 2e-3  # grid error


# Two-band energy-dependent mass m(E) = m (1 + (E - V)/gap)
def kane_mass(E):
    return m_grid * (1 + (E - V_grid) / gap_grid)


def kane(s, n=0):
    E = E0[n] + C * s / masses[1] * 0.7
    for _ in range(80):
        old = E
        E, v = grid_state(kane_mass(E), V_grid, s, n)
        if abs(E - old) < 1e-10:
            break
    assert abs(E - old) < 1e-9
    return E, v


def expectation(E, v):
    diag, off = tridiagonal(kane_mass(E), V_grid, 0.0)
    return np.sum(diag * v**2) + 2 * np.sum(off * v[1:] * v[:-1])


EK, vK = kane(0.0)
dk2 = 0.002
kane_inv = (kane(dk2)[0] - kane(-dk2)[0]) / (2 * dk2 * C)
kane_plain = np.sum(vK**2 / kane_mass(EK))
dHdE = (expectation(EK + 1e-4, vK) - expectation(EK - 1e-4, vK)) / 2e-4
assert abs(kane_plain / (1 - dHdE) / kane_inv - 1) < 2e-4
EK_F, EK_2 = kane(kF**2)[0], kane(0.0, 1)[0]

# Sizes of the remaining neglected effects
F_ox = density * sc.e * 1e18 / (eps_oxide * sc.epsilon_0) * 1e-9
F_mean = density * sc.e * 1e18 / (2 * eps_channel * sc.epsilon_0) * 1e-9
flat_mass = 1 / np.sum(all_psi[:, 0]**2 / m_grid)
_, v_tilt = grid_state(m_grid, V_grid + np.where(z < 0, F_ox * z, 0.0), 0.0)
tilt_mass = 1 / np.sum(v_tilt**2 / m_grid)
E_F = levels(kF**2, device)[0]
kT = sc.k * temperature / sc.e
ko = matching(E0[0], 0.0, device)[2]

print(f"C = hbar^2/2m0: {C:.6f} eV nm^2")
print("masses oxide, channel, barrier (m0):", *masses)
print(f"offsets oxide, barrier: {device['Vo']}, {device['Vb']} eV")
print(f"channel: {device['L']} nm, field {device['F']/MV_CM:.2f} MV/cm")
print(f"sheet density: {density*1e14:.1e} cm^-2; T = {temperature:.0f} K")
for n in (0, 1):
    p = probabilities(0.0, device, n)
    print(f"subband {n+1}: energy {E0[n]:.5f} eV")
    print("  P oxide, channel, barrier:", *[f"{x:.5f}" for x in p])
    print("  P/m terms (1/m0):", *[f"{x:.4f}" for x in p / np.array(masses)])
    print(f"  average inverse mass: {avg_inv[n]:.6f} 1/m0")
    print(f"  inverse mass from d2E/dk2: {curv_inv[n]:.6f} 1/m0")
    print(f"  in-plane mass: {1/avg_inv[n]:.5f} m0")
    print(f"  average of m itself: {np.sum(p*np.array(masses)):.5f} m0")
print(f"unequal mz, mp test: curvature {aniso_curv:.6f} 1/m0,"
      f" average {average_inverse(0.0, aniso):.6f} 1/m0")
for length, found, mean_m, harmonic_m in ordering:
    print(f"other ordering, {length} nm: mass {found:.6f}, <m> {mean_m:.6f},"
          f" 1/<1/m> {harmonic_m:.6f} m0")
print(f"tilted tensor: found {tilted_inv:.4f}, w_xx = {wxx},"
      f" w_xx-w_xz^2/w_zz = {wxx-wxz**2/wzz:.4f} 1/m0")
print(f"d2E/ds2, subband 1: matching {second_num:.5f},"
      f" sum {second_sum:.5f} eV nm^4")
print(f"Fermi wave vector: {kF:.4f} nm^-1")
print(f"velocity mass at kF: {1/velocity_inv:.5f} m0")
print(f"curvature mass at kF: {1/curvature_inv:.5f} m0")
print("two-band gaps oxide, channel, barrier (eV):", *gaps)
print(f"two-band subband 1 energy: {EK:.5f} eV")
print(f"two-band zone-centre mass: {1/kane_inv:.5f} m0")
print(f"two-band 1/<1/m(E)> alone: {1/kane_plain:.5f} m0")
print(f"two-band <dH/dE>: {dHdE:.5f}")
print(f"two-band mean mass from 0 to kF: {C*kF**2/(EK_F-EK):.5f} m0")
for field in (0.05, 0.4):
    m = 1 / average_inverse(0.0, dict(device, F=field * MV_CM))
    print(f"mass at channel field {field} MV/cm: {m:.5f} m0")
for mo in (0.2, 0.4):
    trial = (mo, masses[1], masses[2])
    m = 1 / average_inverse(0.0, dict(device, mz=trial, mp=trial))
    print(f"mass with oxide mass {mo} m0: {m:.5f} m0")
print(f"mean channel field eN/2eps: {F_mean/MV_CM:.3f} MV/cm")
print(f"oxide field eN/eps_ox: {F_ox/MV_CM:.3f} MV/cm")
print(f"mass change from oxide field: {tilt_mass-flat_mass:.2e} m0")
print(f"Fermi energy above subband 1: {E_F-E0[0]:.4f} eV")
print(f"subband 2 above Fermi energy: {E0[1]-E_F:.4f} eV")
print(f"the same in the two-band model: {EK_2-EK_F:.4f} eV")
print(f"kT: {kT:.5f} eV")
print(f"occupation at subband 2 edge: {1/(1+np.exp((E0[1]-E_F)/kT)):.2e}")
print(f"the same, two-band: {1/(1+np.exp((EK_2-EK_F)/kT)):.2e}")
print(f"oxide tunnelling factor exp(-2 kappa t), t = {oxide_thickness} nm:"
      f" {np.exp(-2*ko*oxide_thickness):.1e}")
print("checks complete")
```

Running it gives:

```
C = hbar^2/2m0: 0.038100 eV nm^2
masses oxide, channel, barrier (m0): 0.3 0.043 0.075
offsets oxide, barrier: 2.2, 0.5 eV
channel: 7.0 nm, field 0.20 MV/cm
sheet density: 3.0e+12 cm^-2; T = 300 K
subband 1: energy 0.15018 eV
  P oxide, channel, barrier: 0.00795 0.97664 0.01542
  P/m terms (1/m0): 0.0265 22.7125 0.2056
  average inverse mass: 22.944531 1/m0
  inverse mass from d2E/dk2: 22.944531 1/m0
  in-plane mass: 0.04358 m0
  average of m itself: 0.04554 m0
subband 2: energy 0.42065 eV
  P oxide, channel, barrier: 0.01561 0.86912 0.11527
  P/m terms (1/m0): 0.0520 20.2122 1.5369
  average inverse mass: 21.801113 1/m0
  inverse mass from d2E/dk2: 21.801114 1/m0
  in-plane mass: 0.04587 m0
  average of m itself: 0.05070 m0
unequal mz, mp test: curvature 5.014721 1/m0, average 5.014721 1/m0
other ordering, 7.0 nm: mass 0.043549, <m> 0.043549, 1/<1/m> 0.043276 m0
other ordering, 3.0 nm: mass 0.051362, <m> 0.051362, 1/<1/m> 0.048163 m0
tilted tensor: found 3.2001, w_xx = 4.0, w_xx-w_xz^2/w_zz = 3.2000 1/m0
d2E/ds2, subband 1: matching -0.00619, sum -0.00619 eV nm^4
Fermi wave vector: 0.4342 nm^-1
velocity mass at kF: 0.04365 m0
curvature mass at kF: 0.04380 m0
two-band gaps oxide, channel, barrier (eV): 6.5 0.74 1.45
two-band subband 1 energy: 0.15417 eV
two-band zone-centre mass: 0.05179 m0
two-band 1/<1/m(E)> alone: 0.04852 m0
two-band <dH/dE>: -0.06733
two-band mean mass from 0 to kF: 0.05907 m0
mass at channel field 0.05 MV/cm: 0.04367 m0
mass at channel field 0.4 MV/cm: 0.04357 m0
mass with oxide mass 0.2 m0: 0.04357 m0
mass with oxide mass 0.4 m0: 0.04358 m0
mean channel field eN/2eps: 0.195 MV/cm
oxide field eN/eps_ox: 0.603 MV/cm
mass change from oxide field: 1.50e-06 m0
Fermi energy above subband 1: 0.1647 eV
subband 2 above Fermi energy: 0.1058 eV
the same in the two-band model: 0.0947 eV
kT: 0.02585 eV
occupation at subband 2 edge: 1.64e-02
the same, two-band: 2.50e-02
oxide tunnelling factor exp(-2 kappa t), t = 5.0 nm: 3.6e-18
checks complete
```
